**Overlapping pinhole pairs in two barrier layers**

The program tests the mean pair density $\mu=\pi n_1n_2(r_1+r_2)^2$, where $n_i$ and $r_i$ are the density and opening radius of the pinholes in layer $i$. It measures the partner area from the condition that two discs share a point, and compares random hole patterns with the formulas for the mean number of pairs, distinct holes and enclosed pairs. Further assertions cover the no-pair bounds, edge loss, a clumped layer, shared holes, random radii, a common density variation and the mean overlap area. The simulated mean number of pairs is 15.288 ± 0.048, against 15.268 from the formula. The simulated variance-to-mean ratio is 1.774, against 1.707; the formula is exact for this periodic window, so the 4 percent difference, about three sampling errors, is a chance fluctuation. It lies within the asserted tolerance of 7 percent. For the display-barrier example, the output gives 3.53 pairs per square metre and 0.035 pairs per panel. It also shows that a shared fraction of 0.01 would add about 2,800 times the coincidence density.

## Program and output

```python
"""
Result under test: independent Poisson pinholes (densities n1, n2; radii r1, r2)
in two touching layers form overlapping pairs with mean areal density
    mu = pi * n1 * n2 * (r1 + r2)**2.
R = r1 + r2 is the contact distance, a = pi R^2 the partner area, K the number
of pairs in a window, m its mean. Simulations use arbitrary length units and
dense holes, so that departures from simple Poisson counting are visible.
The worked example uses micrometres and holes per cm^2.
"""
import numpy as np
from scipy.integrate import quad
from scipy.special import j1

rng = np.random.default_rng(20531)


def pair_density(n1, n2, r1, r2):
    return np.pi * n1 * n2 * (r1 + r2) ** 2


def poisson_holes(density, side):
    return rng.random((rng.poisson(density * side**2), 2)) * side


def squared_distances(c1, c2, side, periodic=True):
    dx = np.abs(c1[:, None, 0] - c2[None, :, 0])
    dy = np.abs(c1[:, None, 1] - c2[None, :, 1])
    if periodic:
        dx = np.minimum(dx, side - dx)
        dy = np.minimum(dy, side - dy)
    return dx * dx + dy * dy


def check_mean(samples, predicted, label):
    samples = np.asarray(samples, dtype=float)
    mean = samples.mean()
    error = samples.std(ddof=1) / np.sqrt(len(samples))
    assert error < 0.03 * predicted, label + ": sampling too coarse"
    assert abs(mean - predicted) < 5 * error, (label, mean, predicted, error)
    print(f"Test {label}: simulated {mean:.3f} +- {error:.3f}, "
          f"formula {predicted:.3f}")
    return mean


# Dense test system, arbitrary length units
r1, r2, n1, n2, side = 1.0, 0.5, 0.04, 0.06, 30.0
R = r1 + r2
a = np.pi * R**2
m = pair_density(n1, n2, r1, r2) * side**2
print(f"Test system: r1={r1}, r2={r2}, n1={n1}, n2={n2}, side={side:.0f} "
      "(arbitrary length unit)")
print(f"Test system: n1*a = {n1*a:.3f}, n2*a = {n2*a:.3f}")

# Partner area from the definition: do the two discs share a point?
step = 0.02
axis = np.arange(-1.7 + step / 2, 1.7, step)
X, Y = np.meshgrid(axis, axis)
hit = np.zeros_like(X, dtype=bool)
for radius in np.linspace(0, r1, 9):
    for angle in np.linspace(0, 2 * np.pi, 120, endpoint=False):
        px, py = radius * np.cos(angle), radius * np.sin(angle)
        hit |= (X - px) ** 2 + (Y - py) ** 2 < r2**2
measured_area = hit.sum() * step**2
# tolerance: finite grid step and finite number of sampled disc points
assert abs(measured_area / a - 1) < 0.006
print(f"Test partner area: measured {measured_area:.3f}, formula {a:.3f}")

# Mean, variance, distinct holes and enclosed pairs, window without edges
pairs, distinct, enclosed = [], [], []
for _ in range(12000):
    d2 = squared_distances(poisson_holes(n1, side), poisson_holes(n2, side), side)
    touch = d2 < R**2
    pairs.append(touch.sum())
    distinct.append(touch.any(axis=1).sum())
    enclosed.append((d2 < (r1 - r2) ** 2).sum())
check_mean(pairs, m, "mean pairs")
check_mean(distinct, n1 * side**2 * (1 - np.exp(-n2 * a)), "distinct layer-1 holes")
check_mean(enclosed, m * ((r1 - r2) / R) ** 2, "enclosed pairs")
variance_ratio = np.var(pairs, ddof=1) / np.mean(pairs)
variance_formula = 1 + n1 * a + n2 * a
# tolerance: about five sampling errors of a variance from 12000 trials
assert abs(variance_ratio / variance_formula - 1) < 0.07
print(f"Test variance/mean: simulated {variance_ratio:.3f}, "
      f"formula {variance_formula:.3f}")

# Probability of no pair, and edge loss, in a small window
small = 8.0
m_small = pair_density(n1, n2, r1, r2) * small**2
no_pair, inside = [], []
for _ in range(12000):
    c1, c2 = poisson_holes(n1, small), poisson_holes(n2, small)
    no_pair.append(not (squared_distances(c1, c2, small) < R**2).any())
    inside.append((squared_distances(c1, c2, small, False) < R**2).sum())


def no_pair_bounds(mean, crowding):
    return np.exp(-mean), 1 - mean + (mean**2 + mean * crowding) / 2


def edge_factor(contact, length):
    return 1 - 8 * contact / (3 * np.pi * length) + contact**2 / (2 * np.pi * length**2)


p0 = np.mean(no_pair)
low, high = no_pair_bounds(m_small, n1 * a + n2 * a)
p0_error = np.sqrt(p0 * (1 - p0) / len(no_pair))
assert low + 5 * p0_error < p0 < high - 5 * p0_error
print(f"Test no-pair probability (side {small:.0f}): simulated {p0:.3f}, "
      f"bounds {low:.3f} to {high:.3f}")
check_mean(inside, m_small * edge_factor(R, small), "pairs with hard edges")

# One layer strongly clumped: all its holes packed into a small patch
patch = rng.random((36, 2)) * 3.0
clumped = [(squared_distances(patch, poisson_holes(n2, side), side) < R**2).sum()
           for _ in range(10000)]
check_mean(clumped, len(patch) * n2 * a, "clumped layer 1")

# Shared holes: a fraction of layer-1 holes continues into layer 2
shared_test = 0.3
shared = []
for _ in range(5000):
    c1 = poisson_holes(n1, side)
    copied = c1[rng.random(len(c1)) < shared_test]
    c2 = np.vstack([copied, poisson_holes(n2 - shared_test * n1, side)])
    shared.append((squared_distances(c1, c2, side) < R**2).sum())
check_mean(shared, m + shared_test * n1 * side**2, "shared holes, f=0.3")


# Random radii: gamma distributed, standard deviation = half the mean
def spread_factor(mean1, mean2, relative_sd):
    return 1 + relative_sd**2 * (mean1**2 + mean2**2) / (mean1 + mean2) ** 2


random_radii = []
for _ in range(5000):
    c1, c2 = poisson_holes(n1, side), poisson_holes(n2, side)
    q1 = rng.gamma(4.0, r1 / 4.0, len(c1))
    q2 = rng.gamma(4.0, r2 / 4.0, len(c2))
    reach = q1[:, None] + q2[None, :]
    random_radii.append((squared_distances(c1, c2, side) < reach**2).sum())
check_mean(random_radii, m * spread_factor(r1, r2, 0.5), "random radii")

# Common density variation 1 + b cos(kx) in both layers
b = 0.8
k = 2 * np.pi / side


def modulated_holes(density):
    c = poisson_holes(density * (1 + b), side)
    return c[rng.random(len(c)) * (1 + b) < 1 + b * np.cos(k * c[:, 0])]


varied = [(squared_distances(modulated_holes(n1), modulated_holes(n2), side)
           < R**2).sum() for _ in range(5000)]
finite_wave = 2 * j1(k * R) / (k * R)  # tends to 1 for slow variation
assert abs(finite_wave - 1) < 0.02
check_mean(varied, m * (1 + b**2 / 2 * finite_wave), "common density variation")


# Mean overlap area from the lens area of two discs
def lens_area(d):
    if d <= abs(r1 - r2):
        return np.pi * min(r1, r2) ** 2
    if d >= R:
        return 0.0
    u = np.clip((d*d + r1*r1 - r2*r2) / (2 * d * r1), -1, 1)
    v = np.clip((d*d + r2*r2 - r1*r1) / (2 * d * r2), -1, 1)
    kite = max(0.0, (R*R - d*d) * (d*d - (r1 - r2) ** 2))
    return r1*r1*np.arccos(u) + r2*r2*np.arccos(v) - 0.5*np.sqrt(kite)


integral = quad(lambda d: lens_area(d) * 2 * np.pi * d, 0, R,
                points=[abs(r1 - r2)], epsabs=1e-10)[0]
mean_lens = integral / a
lens_formula = np.pi * r1**2 * r2**2 / R**2
assert abs(mean_lens / lens_formula - 1) < 1e-7
print(f"Test mean overlap area: quadrature {mean_lens:.6f}, "
      f"formula {lens_formula:.6f}")

# Worked example: rough values for a display moisture barrier
rho1, rho2 = 100.0, 50.0          # holes per cm^2
rad1, rad2 = 1.0, 0.5             # micrometres
panel = 10.0                      # side, cm
thickness = 25.0                  # nm, each layer
um = 1e-4                         # cm per micrometre
contact = rad1 + rad2
partner_area = np.pi * (contact * um) ** 2
mu = pair_density(rho1, rho2, rad1 * um, rad2 * um)
m_panel = mu * panel**2
crowding = (rho1 + rho2) * partner_area
low, high = no_pair_bounds(m_panel, crowding)
assert low < high
print(f"Input hole densities: n1 = {rho1:.0f}, n2 = {rho2:.0f} cm^-2")
print(f"Input hole radii: r1 = {rad1:.1f}, r2 = {rad2:.1f} um")
print(f"Input panel side: {panel:.0f} cm; layer thickness: {thickness:.0f} nm")
print(f"Contact distance R: {contact:.2f} um")
print(f"Partner area a: {partner_area / um**2:.3f} um^2 = {partner_area:.3e} cm^2")
print(f"Holes per panel: layer 1 {rho1*panel**2:.0f}, layer 2 {rho2*panel**2:.0f}")
print(f"Mean partners per layer-1 hole n2*a: {rho2*partner_area:.3e}")
print(f"Pair density mu: {mu:.3e} cm^-2 = {mu*1e4:.2f} m^-2")
print(f"Mean pairs per panel m: {m_panel:.5f}")
print(f"No-pair probability, lower bound: {low:.6f}")
print(f"No-pair probability, upper bound: {high:.6f}")
print(f"Variance/mean minus 1: {crowding:.2e}")
print(f"Mean overlap area: {np.pi*rad1**2*rad2**2/contact**2:.3f} um^2")
print(f"Enclosed fraction of pairs: {((rad1-rad2)/contact)**2:.3f}")

# Sizes of neglected effects for the same numbers
f_equal = mu / rho1
f_example = 0.01
path = 10.0                       # lateral leak path, micrometres
rms = 0.5                         # relative rms of common density variation
print(f"Shared fraction that doubles mu: {f_equal:.3e} (1 in {1/f_equal:.0f})")
print(f"Shared fraction {f_example}: added density {f_example*rho1:.2f} cm^-2, "
      f"{f_example*rho1/mu:.0f} times mu")
print(f"Lateral leak path {path:.0f} um: mu times {((contact+path)/contact)**2:.1f}")
print(f"Radius spread 50 percent: mu times {spread_factor(rad1, rad2, 0.5):.3f}")
print(f"Common density variation, rms {rms}: mu times {1+rms**2:.2f}")
shift = (1 + thickness * 1e-3 / contact) ** 2 - 1
print(f"Opening edge moved by one layer thickness: mu changes {100*shift:.1f} percent")
edge_loss = 1 - edge_factor(contact * um, panel)
print(f"Panel edge loss: {edge_loss:.2e} of the mean")
print("success")
```

Output:

```
Test system: r1=1.0, r2=0.5, n1=0.04, n2=0.06, side=30 (arbitrary length unit)
Test system: n1*a = 0.283, n2*a = 0.424
Test partner area: measured 7.070, formula 7.069
Test mean pairs: simulated 15.288 +- 0.048, formula 15.268
Test distinct layer-1 holes: simulated 12.454 +- 0.035, formula 12.443
Test enclosed pairs: simulated 1.694 +- 0.012, formula 1.696
Test variance/mean: simulated 1.774, formula 1.707
Test no-pair probability (side 8): simulated 0.436, bounds 0.338 to 0.887
Test pairs with hard edges: simulated 0.936 +- 0.011, formula 0.919
Test clumped layer 1: simulated 15.184 +- 0.145, formula 15.268
Test shared holes, f=0.3: simulated 26.047 +- 0.105, formula 26.068
Test random radii: simulated 17.579 +- 0.087, formula 17.389
Test common density variation: simulated 20.103 +- 0.091, formula 20.094
Test mean overlap area: quadrature 0.349066, formula 0.349066
Input hole densities: n1 = 100, n2 = 50 cm^-2
Input hole radii: r1 = 1.0, r2 = 0.5 um
Input panel side: 10 cm; layer thickness: 25 nm
Contact distance R: 1.50 um
Partner area a: 7.069 um^2 = 7.069e-08 cm^2
Holes per panel: layer 1 10000, layer 2 5000
Mean partners per layer-1 hole n2*a: 3.534e-06
Pair density mu: 3.534e-04 cm^-2 = 3.53 m^-2
Mean pairs per panel m: 0.03534
No-pair probability, lower bound: 0.965274
No-pair probability, upper bound: 0.965282
Variance/mean minus 1: 1.06e-05
Mean overlap area: 0.349 um^2
Enclosed fraction of pairs: 0.111
Shared fraction that doubles mu: 3.534e-06 (1 in 282942)
Shared fraction 0.01: added density 1.00 cm^-2, 2829 times mu
Lateral leak path 10 um: mu times 58.8
Radius spread 50 percent: mu times 1.139
Common density variation, rms 0.5: mu times 1.25
Opening edge moved by one layer thickness: mu changes 3.4 percent
Panel edge loss: 1.27e-05 of the mean
success
```
